# Cost of Fermi-operator expansion: Chebyshev degree against contour poles: test program

```python
"""
Cost of expanding the Fermi function f = 1/(1+exp(xi)), xi = (E-mu)/kT.
Results under test (R = spectral width/kT, p = fractional position of mu,
eps = largest error of f on the spectral interval):
  Chebyshev degree   n = (R/pi) sqrt(p(1-p)) ln(2/(pi eps))
  contour node pairs N = ceil((2/pi^2) ln(4/eps) ln(2 sqrt(2) X/(pi^2 eps))),
where X = max|xi|.  Each node pair costs two complex-shifted inversions.
All energies inside the functions are in units of kT.
"""
import numpy as np
from scipy.fft import dct, idct
from scipy.special import expit
from scipy.constants import k as k_boltzmann, e as e_charge

pi = np.pi


def fermi(xi):
    return expit(-xi)


def chebyshev_samples(ratio, position):
    """Chebyshev nodes mapped to xi over the whole spectral interval."""
    count = 2 ** int(np.ceil(np.log2(20 * ratio)))
    x = np.cos((np.arange(count) + 0.5) * pi / count)
    return 0.5 * ratio * (x + 1) - position * ratio


def measured_degree(values, eps):
    """Bisect for the degree whose error at the sample points reaches eps."""
    coefficients = dct(values)

    def truncation_error(degree):
        tail = coefficients.copy()
        tail[:degree + 1] = 0
        return np.max(np.abs(idct(tail)))

    low, high = 0, len(values) // 2
    assert truncation_error(low) > eps >= truncation_error(high)
    while high - low > 1:
        middle = (low + high) // 2
        if truncation_error(middle) <= eps:
            high = middle
        else:
            low = middle
    return high


def predicted_degree(ratio, position, eps):
    root = np.sqrt(position * (1 - position))
    return ratio / pi * root * np.log(2 / (pi * eps))


def contour_rule(x_max, eps):
    step = pi**2 / np.log(4 / eps)
    length = 2 * np.log(2 * np.sqrt(2) * x_max / (pi**2 * eps))
    return int(np.ceil(length / step)), step


def contour_nodes(count, step):
    """Energy shifts zeta and weights of the midpoint rule."""
    t = (np.arange(count) + 0.5) * step
    w = 0.5 * pi**2 * (1 + 1j * np.sinh(t)) - pi**2
    zeta = np.sqrt(w)
    weight = step * pi / 4 * np.tanh(zeta / 2) / zeta * np.cosh(t)
    return zeta, weight


def contour_fermi(xi, count, step):
    zeta, weight = contour_nodes(count, step)
    terms = weight * xi[:, None] / (xi[:, None]**2 - zeta**2)
    return 0.5 - terms.sum(axis=1).real


def contour_error(x_max, count, step):
    positive = np.logspace(-3, np.log10(x_max), 3000)
    xi = np.concatenate([-positive[::-1], [0.0], positive])
    return np.max(np.abs(contour_fermi(xi, count, step) - fermi(xi)))


kT = 0.1     # eV
eps = 1e-6
print(f"kT = {kT:.3f} eV, temperature = {kT*e_charge/k_boltzmann:.1f} K")
print(f"target error eps = {eps:.1e} (dimensionless)")
print(f"ln(2/(pi eps)) = {np.log(2/(pi*eps)):.4f}")
print(f"degree/R at mid-spectrum = {predicted_degree(1, 0.5, eps):.4f}")
print(f"contour step h = {contour_rule(50, eps)[1]:.4f}")
growth = 4 / pi**2 * np.log(4 / eps) * np.log(10)
print(f"predicted extra shifts per decade of R = {growth:.2f}")

# Main table, chemical potential at mid-spectrum.
print("Mid-spectrum table (all columns after width are pure numbers):")
print("R | width eV | degree formula | degree measured | node pairs N |"
      " N measured | shifts 2N | contour error | degree/shifts")
degrees = {}
for ratio in (10**2, 10**3, 10**4, 10**5):
    formula = predicted_degree(ratio, 0.5, eps)
    degree = measured_degree(fermi(chebyshev_samples(ratio, 0.5)), eps)
    degrees[ratio] = degree
    assert abs(degree - formula) <= 2 + 0.005 * formula
    pairs, step = contour_rule(ratio / 2, eps)
    error = contour_error(ratio / 2, pairs, step)
    assert error <= eps
    smallest = next(c for c in range(1, pairs + 1)
                    if contour_error(ratio / 2, c, step) <= eps)
    assert 0 <= pairs - smallest <= 3
    print(f"{ratio} | {ratio*kT:.0f} | {formula:.1f} | {degree} | {pairs} |"
          f" {smallest} | {2*pairs} | {error:.2e} | {degree/(2*pairs):.2f}")

# Dependence on the requested error and on the position of mu.
print("Other cases at R = 1000: eps | p | degree formula | measured")
for other_eps, position in ((1e-3, 0.5), (1e-9, 0.5), (1e-6, 0.2)):
    formula = predicted_degree(1000, position, other_eps)
    values = fermi(chebyshev_samples(1000, position))
    degree = measured_degree(values, other_eps)
    assert abs(degree - formula) <= 3 + 0.01 * formula
    print(f"{other_eps:.0e} | {position:.1f} | {formula:.1f} | {degree}")

# Fixed occupied depth, growing empty part of the spectrum.
depth = 10.0   # eV
print(f"Fixed depth mu-Emin = {depth:.1f} eV:")
print("width eV | degree formula | measured | measured/sqrt(width/eV)")
for width in (100.0, 1000.0, 10000.0):
    ratio, position = width / kT, depth / width
    formula = predicted_degree(ratio, position, eps)
    degree = measured_degree(fermi(chebyshev_samples(ratio, position)), eps)
    assert abs(degree - formula) <= 3 + 0.01 * formula
    print(f"{width:.0f} | {formula:.1f} | {degree} |"
          f" {degree/np.sqrt(width):.2f}")

# Discretization error alone: the contour is long, the step is coarse.
print("Discretization, R = 1000: h | exp(-pi^2/h) | measured error")
for step in (0.8, 1.0, 1.5):
    unit = np.exp(-pi**2 / step)
    error = contour_error(500.0, int(np.ceil(60 / step)), step)
    assert 0.9 * unit <= error <= 2.02 * unit
    print(f"{step:.1f} | {unit:.3e} | {error:.3e}")

# Truncation error alone: the step is fine, the contour is short.
cut_count, cut_step, x_edge = 50, 0.4, 500.0
cut_formula = (np.sqrt(2) * x_edge / pi**2
               * np.exp(-cut_count * cut_step / 2))
edge = np.array([x_edge])
cut_error = abs(contour_fermi(edge, cut_count, cut_step) - fermi(edge))[0]
assert abs(cut_error / cut_formula - 1) < 0.01
print(f"Truncation at t = {cut_count*cut_step:.1f}, R = {2*x_edge:.0f}:"
      f" formula {cut_formula:.4e}, measured {cut_error:.4e}")

# Polynomial inversion of the shifted matrix nearest to the spectrum.
print("Polynomial solve, nearest shift: R | Im(shift)/kT | formula | measured")
for ratio in (1000, 10000):
    zeta, _ = contour_nodes(*contour_rule(ratio / 2, eps))
    nearest = zeta[np.argmin(np.abs(zeta.imag))]
    formula = ratio * np.log(1 / eps) / (2 * nearest.imag)
    resolvent = nearest.imag / (nearest - chebyshev_samples(ratio, 0.5))
    degree = measured_degree(resolvent, eps)
    assert abs(degree - formula) <= 3 + 0.01 * formula
    print(f"{ratio} | {nearest.imag:.4f} | {formula:.1f} | {degree}")

# Density matrix of a nearest-neighbour chain, compared with diagonalization.
sites, hopping = 121, 2.5   # hopping in eV
hamiltonian = -hopping / kT * (np.eye(sites, k=1) + np.eye(sites, k=-1))
energies, vectors = np.linalg.eigh(hamiltonian)
reference = (vectors * fermi(energies)) @ vectors.T
chain_ratio = 4 * hopping / kT
identity = np.eye(sites)

samples = fermi(chebyshev_samples(chain_ratio, 0.5))
coefficients = dct(samples) / len(samples)
chain_degree = degrees[int(round(chain_ratio))]
scaled = hamiltonian / (chain_ratio / 2)
previous, current = identity, scaled
polynomial = 0.5 * coefficients[0] * identity + coefficients[1] * scaled
for order in range(2, chain_degree + 1):
    previous, current = current, 2 * scaled @ current - previous
    polynomial = polynomial + coefficients[order] * current
polynomial_error = np.linalg.norm(polynomial - reference, 2)

pairs, step = contour_rule(chain_ratio / 2, eps)
rational = 0.5 * identity
for zeta, weight in zip(*contour_nodes(pairs, step)):
    resolvents = (np.linalg.inv(hamiltonian - zeta * identity)
                  + np.linalg.inv(hamiltonian + zeta * identity))
    rational = rational - (0.5 * weight * resolvents).real
rational_error = np.linalg.norm(rational - reference, 2)
assert polynomial_error <= 1.02 * eps
assert rational_error <= eps
print(f"Chain: {sites} sites, hopping {hopping:.1f} eV,"
      f" interval width {4*hopping:.1f} eV, R = {chain_ratio:.0f}")
print(f"Chebyshev degree {chain_degree}: density-matrix error"
      f" {polynomial_error:.2e}")
print(f"Contour shifts {2*pairs}: density-matrix error {rational_error:.2e}")

print("finished without a failed check")
```

Output:

```
kT = 0.100 eV, temperature = 1160.5 K
target error eps = 1.0e-06 (dimensionless)
ln(2/(pi eps)) = 13.3639
degree/R at mid-spectrum = 2.1269
contour step h = 0.6492
predicted extra shifts per decade of R = 14.19
Mid-spectrum table (all columns after width are pure numbers):
R | width eV | degree formula | degree measured | node pairs N | N measured | shifts 2N | contour error | degree/shifts
100 | 10 | 212.7 | 213 | 51 | 50 | 102 | 6.65e-07 | 2.09
1000 | 100 | 2126.9 | 2125 | 58 | 56 | 116 | 6.28e-07 | 18.32
10000 | 1000 | 21269.4 | 21257 | 65 | 64 | 130 | 6.32e-07 | 163.52
100000 | 10000 | 212693.5 | 212595 | 73 | 71 | 146 | 5.97e-07 | 1456.13
Other cases at R = 1000: eps | p | degree formula | measured
1e-03 | 0.5 | 1027.5 | 1025
1e-09 | 0.5 | 3226.3 | 3225
1e-06 | 0.2 | 1701.5 | 1701
Fixed depth mu-Emin = 10.0 eV:
width eV | degree formula | measured | measured/sqrt(width/eV)
100 | 1276.2 | 1276 | 127.60
1000 | 4232.5 | 4229 | 133.73
10000 | 13445.2 | 13437 | 134.37
Discretization, R = 1000: h | exp(-pi^2/h) | measured error
0.8 | 4.386e-06 | 6.133e-06
1.0 | 5.172e-05 | 7.182e-05
1.5 | 1.388e-03 | 2.009e-03
Truncation at t = 20.0, R = 1000: formula 3.2527e-03, measured 3.2475e-03
Polynomial solve, nearest shift: R | Im(shift)/kT | formula | measured
1000 | 2.2508 | 3069.1 | 3069
10000 | 2.2508 | 30690.7 | 30691
Chain: 121 sites, hopping 2.5 eV, interval width 10.0 eV, R = 100
Chebyshev degree 213: density-matrix error 5.80e-07
Contour shifts 102: density-matrix error 6.62e-07
finished without a failed check
```
